# When spin-paired electrons leave a single-charge polarization quantum: a numerical check

```python
"""
Result under test: a spin-paired insulator has formal-polarization quantum
g*e*R/volume, where g=2 if all ionic core charges are even and g=1 if any
core charge is odd. R is a lattice vector and e is the positive unit charge.

Formal polarization = (ionic dipole - 2e * sum of one-spin Wannier centres)
divided by cell volume. Along the c axis it is expressed here in units of
e/basal_area. Lengths are nm and energies are eV. The sp3 model has rough
AlN dimensions and round energies; it is not a first-principles calculation.
"""
from itertools import product
from math import gcd
import numpy as np
from scipy.constants import e, epsilon_0, hbar, m_e

A_LAT, C_LAT, U_UP = 0.311, 0.498, 0.38
BOND, DECAY = 0.190, 0.060
SS, SP, PP_SIGMA, PP_PI = -1.5, 3.0, 4.5, -1.2
ONSITE = {"Al": [-8.0, -3.0, -3.0, -3.0],
          "N": [-24.0, -12.0, -12.0, -12.0]}
KINDS = ["Al", "Al", "N", "N"]
ODD = np.array([3, 3, 5, 5])
EVEN = np.array([2, 2, 6, 6])
CELL = np.array([[A_LAT, 0, 0],
                 [-A_LAT / 2, np.sqrt(3) * A_LAT / 2, 0],
                 [0, 0, C_LAT]])


def wurtzite(u):
    frac = np.array([[1/3, 2/3, 0], [2/3, 1/3, 0.5],
                     [1/3, 2/3, u], [2/3, 1/3, 0.5 + u]])
    return frac @ CELL


def translations(cell, reach):
    ranges = [range(-n, n + 1) for n in reach]
    return np.array(list(product(*ranges))) @ cell


def hopping(separation):
    """Slater-Koster s,px,py,pz blocks with exponential distance decay."""
    distance = np.linalg.norm(separation, axis=1)
    same_atom = distance < 1e-9
    safe = np.where(same_atom, 1.0, distance)
    unit = separation / safe[:, None]
    decay = np.where(same_atom, 0.0, np.exp(-(safe - BOND) / DECAY))
    block = np.empty((len(separation), 4, 4))
    block[:, 0, 0] = SS
    block[:, 0, 1:] = SP * unit
    block[:, 1:, 0] = -SP * unit
    block[:, 1:, 1:] = ((PP_SIGMA - PP_PI) * unit[:, :, None]
                        * unit[:, None, :] + PP_PI * np.eye(3))
    return block * decay[:, None, None]


def hamiltonian(pos, kinds, images, kpoints, like=0.0):
    """Bloch matrix; 'like' scales hopping between atoms of the same kind."""
    size = 4 * len(pos)
    matrix = np.zeros((len(kpoints), size, size), complex)
    for i in range(len(pos)):
        for j in range(len(pos)):
            strength = like if kinds[i] == kinds[j] else 1.0
            if strength == 0:
                continue
            separation = pos[j] - pos[i] + images
            phase = np.exp(1j * kpoints @ separation.T)
            matrix[:, 4*i:4*i+4, 4*j:4*j+4] = strength * np.tensordot(
                phase, hopping(separation), axes=1)
    diagonal = np.arange(size)
    matrix[:, diagonal, diagonal] += np.concatenate(
        [ONSITE[kind] for kind in kinds])
    return matrix


def berry(pos, kinds=KINDS, cell=CELL, axis=2, mesh=3, links=8,
          like=0.0, reach=(2, 2, 3)):
    """Centre sums per k string, band gap, and s-pz coherence per cell."""
    recip = 2 * np.pi * np.linalg.inv(cell).T
    other = [i for i in range(3) if i != axis]
    frac = np.zeros((mesh, mesh, links, 3))
    grid = np.arange(mesh) / mesh
    frac[..., other[0]] = grid[:, None, None]
    frac[..., other[1]] = grid[None, :, None]
    frac[..., axis] = np.arange(links) / links
    kpoints = frac.reshape(-1, 3) @ recip
    energy, vector = np.linalg.eigh(hamiltonian(
        pos, kinds, translations(cell, reach), kpoints, like))
    filled = 4 * kinds.count("N")
    gap = energy[:, filled].min() - energy[:, filled - 1].max()
    states = vector[:, :, :filled].reshape(mesh**2, links, -1, filled)
    following = np.roll(states, -1, axis=1)
    closure = np.exp(-1j * np.repeat(pos @ recip[axis], 4))
    following[:, -1] *= closure[:, None]
    overlaps = np.linalg.det(states.conj().swapaxes(-1, -2) @ following)
    phase = -np.angle(overlaps.prod(axis=1)) / (2 * np.pi)
    coherence = 2 * np.real(states[:, :, 0::4].conj()
                            * states[:, :, 3::4]).sum() / (mesh**2 * links)
    return phase, gap, coherence


def circular_average(phase):
    reference = np.angle(np.exp(2j * np.pi * phase).mean()) / (2 * np.pi)
    return reference + np.mean((phase - reference + 0.5) % 1 - 0.5)


def formal_c(pos, cores, **options):
    phase = berry(pos, **options)[0]
    return cores @ pos[:, 2] / C_LAT - 2 * circular_average(phase)


def follow(path, **options):
    """Continuous change of the one-spin centre sum along a path."""
    results = [berry(pos, **options) for pos in path]
    phases = np.array([item[0] for item in results])
    tracked = np.unwrap(2 * np.pi * phases, axis=0) / (2 * np.pi)
    largest = np.abs(np.diff(tracked, axis=0)).max()
    assert largest < 0.40, "path steps are too coarse for safe tracking"
    change = (tracked - tracked[0]).mean(axis=1)
    return change, min(item[1] for item in results)


def slab_dipole(pos, cores, cells, mesh=3):
    """Open-boundary dipole per surface cell, divided by e*c."""
    all_pos = np.concatenate([pos + n * CELL[2] for n in range(cells)])
    kinds = KINDS * cells
    recip = 2 * np.pi * np.linalg.inv(CELL).T
    frac = np.array([[i / mesh, j / mesh, 0]
                     for i in range(mesh) for j in range(mesh)])
    matrix = hamiltonian(all_pos, kinds, translations(CELL, (2, 2, 0)),
                         frac @ recip)
    vectors = np.linalg.eigh(matrix)[1][:, :, :8 * cells]
    weights = (np.abs(vectors)**2).sum(axis=2).mean(axis=0)
    height = all_pos[:, 2] / C_LAT
    return np.tile(cores, cells) @ height - 2 * weights @ np.repeat(height, 4)


def slab_polarization(pos):
    return slab_dipole(pos, ODD, 6) - slab_dipole(pos, ODD, 5)


# Enumerate image choices rather than assuming the greatest-common-divisor law.
def smallest_shift(cores):
    values = {abs(int(np.dot(cores, ion_shift)) - 2 * electron_shift)
              for ion_shift in product((-1, 0, 1), repeat=len(cores))
              for electron_shift in range(-9, 10)}
    return min(value for value in values if value > 0)


factor_odd, factor_even = smallest_shift(ODD), smallest_shift(EVEN)
for test_cores in (ODD, EVEN, np.array([4, 6, 6]), np.array([3, 4, 5])):
    assert smallest_shift(test_cores) == gcd(2, *map(int, test_cores))

# Compare Berry phases with open-boundary dipoles and relocated ion images.
upright = wurtzite(U_UP)
al_image, n_image = upright.copy(), upright.copy()
al_image[0] += CELL[2]
n_image[2] += CELL[2]
formal = formal_c(upright, ODD, links=40)
formal_image = formal_c(al_image, ODD, links=40)
formal_even = formal_c(upright, EVEN, links=40)
formal_even_image = formal_c(al_image, EVEN, links=40)
image_residue = (formal_image - formal) % 2
assert abs(image_residue - 1) < 1e-3
even_difference = formal_even_image - formal_even
assert abs(even_difference - 2 * round(even_difference / 2)) < 1e-3
slab = slab_polarization(upright)
slab_al = slab_polarization(al_image)
slab_n = slab_polarization(n_image)
berry_slab_error = (slab - formal + 1) % 2 - 1
assert abs(berry_slab_error) < 5e-3  # finite number of Berry links
assert abs(slab_al - slab - 3) < 1e-3
assert abs(slab_n - slab + 3) < 1e-3

# Carry one ion through the open hexagonal channel to its next c-axis image.
def channel_path(atom):
    start = upright[atom]
    lateral = np.array([-start[0], -start[1], 0])
    moves = [s * lateral for s in np.linspace(0, 1, 7)]
    moves += [lateral + s * CELL[2] for s in np.linspace(0, 1, 25)[1:]]
    moves += [s * lateral + CELL[2] for s in np.linspace(1, 0, 7)[1:]]
    path = []
    for move in moves:
        pos = upright.copy()
        pos[atom] += move
        path.append(pos)
    return path


al_change, al_gap = follow(channel_path(0))
n_change, n_gap = follow(channel_path(2))
al_charge = ODD[0] - 2 * al_change[-1]
n_charge = ODD[2] - 2 * n_change[-1]
even_cation_charge = EVEN[0] - 2 * al_change[-1]
even_anion_charge = EVEN[2] - 2 * n_change[-1]
assert abs(al_charge - 3) < 1e-3 and abs(n_charge + 3) < 1e-3
assert abs(even_cation_charge - 2) < 1e-3
assert abs(even_anion_charge + 2) < 1e-3
gap_bound = min(ONSITE["Al"]) - max(ONSITE["N"])
assert min(al_gap, n_gap) >= gap_bound - 1e-8

# A zincblende twofold rotation tests which branch lattice respects symmetry.
zb_a = 4 * BOND / np.sqrt(3)
zb_cell = zb_a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
zb_pos = np.array([[0, 0, 0], [zb_a / 4] * 3])
zb_electrons = np.array([circular_average(berry(
    zb_pos, kinds=["Al", "N"], cell=zb_cell, axis=axis, mesh=6,
    links=24, reach=(3, 3, 3))[0]) for axis in range(3)])


def rotation_shift(cores):
    ions = np.array(cores) @ (zb_pos @ np.linalg.inv(zb_cell))
    cartesian = (ions - 2 * zb_electrons) @ zb_cell
    rotated = cartesian * np.array([-1, -1, 1])
    return (rotated - cartesian) @ np.linalg.inv(zb_cell)


rotation_odd, rotation_even = rotation_shift([3, 5]), rotation_shift([2, 6])
for shift in (rotation_odd, rotation_even):
    assert np.max(np.abs(shift - np.rint(shift))) < 0.02  # finite k mesh
assert np.any(np.rint(rotation_odd).astype(int) % 2 == 1)
assert np.all(np.rint(rotation_even).astype(int) % 2 == 0)

# Reverse polarity through the planar structure, with a finer-mesh comparison.
u_values = np.linspace(U_UP, 1 - U_UP, 13)
switch_path = [wurtzite(u) for u in u_values]


def switching(mesh, links, like=0.0):
    electron_change, gap = follow(switch_path, mesh=mesh, links=links, like=like)
    ion_change = np.array([ODD @ (pos[:, 2] - upright[:, 2]) / C_LAT
                           for pos in switch_path])
    return ion_change - 2 * electron_change, gap


coarse, _ = switching(4, 12)
fine, switch_gap = switching(6, 18)
like_atoms, like_gap = switching(4, 12, like=1.0)
assert abs(fine[-1] - coarse[-1]) < 0.02
assert abs(fine[-1] - 2 * fine[6]) < 1e-3
assert switch_gap >= gap_bound - 1e-8 and like_gap > 0
inversion_sum = formal + formal_c(switch_path[-1], ODD, links=40)
assert abs(inversion_sum - round(inversion_sum)) < 1e-3

# Size neglected effects using rough AlN-scale inputs.
area = np.sqrt(3) / 2 * A_LAT**2
single = e / (area * 1e-18) * 100
sp_length, field_mv_cm, permittivity = 0.03, 5.0, 10.0
expansion, temperature_rise, mass_ratio = 5e-6, 100.0, 0.3
coherence = berry(upright, mesh=6, links=18)[2]
planar_coherence = berry(wurtzite(0.5), mesh=6, links=18)[2]
assert abs(planar_coherence) < 1e-6
sp_shift = -2 * sp_length * coherence / C_LAT * single
field = field_mv_cm * 1e8
dielectric = epsilon_0 * (permittivity - 1) * field * 100
thermal = single * (1 / (1 + expansion * temperature_rise)**2 - 1)
tunnel_exponent = (np.pi * np.sqrt(mass_ratio * m_e)
                   * (switch_gap * e)**1.5
                   / (2 * np.sqrt(2) * e * hbar * field))
assert tunnel_exponent > 20

print(f"Rough AlN a, c: {A_LAT:.3f}, {C_LAT:.3f} nm")
print(f"Internal parameter u: {U_UP:.2f} (dimensionless)")
print(f"Basal cell area: {area:.5f} nm2")
print(f"Al s,p levels: {ONSITE['Al'][0]:.1f}, {ONSITE['Al'][1]:.1f} eV")
print(f"N s,p levels: {ONSITE['N'][0]:.1f}, {ONSITE['N'][1]:.1f} eV")
print(f"Hoppings ss,sp,pp-sigma,pp-pi: {SS}, {SP}, {PP_SIGMA}, {PP_PI} eV")
print(f"Hopping reference length, decay: {BOND:.3f}, {DECAY:.3f} nm")
print(f"Core charges Al,N: {ODD[0]}, {ODD[2]} e")
print(f"Control core charges: {EVEN[0]}, {EVEN[2]} e")
print(f"Smallest branch factor, odd cores: {factor_odd} e")
print(f"Smallest branch factor, even cores: {factor_even} e")
print(f"Single-charge quantum: {single:.2f} uC/cm2")
print(f"Double-charge quantum: {2 * single:.2f} uC/cm2")
print(f"Al-image shift modulo 2e: {image_residue:.5f} e/cell area")
print(f"Slab formal polarization: {slab:.5f} e/cell area")
print(f"Slab minus Berry, modulo 2e: {berry_slab_error:.6f} e/cell area")
print(f"Slab change, Al image: {slab_al - slab:.5f} e/cell area")
print(f"Slab change, N image: {slab_n - slab:.5f} e/cell area")
print(f"Transported Al charge: {al_charge:.5f} e")
print(f"Transported N charge: {n_charge:.5f} e")
print(f"Electrons carried with Al: {2 * al_change[-1]:.5f} electrons")
print(f"Electrons carried with N: {2 * n_change[-1]:.5f} electrons")
print(f"Control cation, anion charge: {even_cation_charge:.5f}, "
      f"{even_anion_charge:.5f} e")
print(f"Minimum transport gap: {min(al_gap, n_gap):.3f} eV")
print(f"Guaranteed gap bound: {gap_bound:.3f} eV")
print("Zincblende rotation, odd cores:", np.rint(rotation_odd).astype(int),
      "lattice units of e")
print("Zincblende rotation, even cores:", np.rint(rotation_even).astype(int),
      "lattice units of e")
print(f"Switching change: {fine[-1]:.5f} e/cell area")
print(f"Switching change: {fine[-1] * single:.2f} uC/cm2")
print(f"Change up to planar midpoint: {fine[6] * single:.2f} uC/cm2")
print(f"Switching mesh shift: {(fine[-1]-coarse[-1])*single:.4f} uC/cm2")
print("Unlabelled endpoint candidates:", np.round(
      (fine[-1] + np.arange(-1, 3)) * single, 2), "uC/cm2")
print("Labelled-ion candidates:", np.round(
      (fine[-1] + np.array([-2, 0, 2])) * single, 2), "uC/cm2")
print(f"Minimum switching gap: {switch_gap:.3f} eV")
print(f"Like-atom hopping, switching shift: "
      f"{(like_atoms[-1] - coarse[-1]) * single:.2f} uC/cm2")
print(f"Gap with like-atom hopping: {like_gap:.3f} eV")
print(f"Assumed s-p dipole length: {sp_length:.3f} nm")
print(f"s-p dipole shift of one polar state: {sp_shift:.2f} uC/cm2")
print(f"Rough switching field: {field_mv_cm:.1f} MV/cm")
print(f"Rough relative permittivity: {permittivity:.1f} (dimensionless)")
print(f"Dielectric polarization: {dielectric:.2f} uC/cm2")
print(f"Rough linear expansion: {expansion:.1e} 1/K")
print(f"Temperature rise: {temperature_rise:.0f} K")
print(f"Thermal change of single quantum: {thermal:.3f} uC/cm2")
print(f"Rough tunnelling mass: {mass_ratio:.2f} electron masses")
print(f"Interband tunnelling exponent: {tunnel_exponent:.1f} (dimensionless)")
print("every check passed")
```

Running it gives:

```
Rough AlN a, c: 0.311, 0.498 nm
Internal parameter u: 0.38 (dimensionless)
Basal cell area: 0.08376 nm2
Al s,p levels: -8.0, -3.0 eV
N s,p levels: -24.0, -12.0 eV
Hoppings ss,sp,pp-sigma,pp-pi: -1.5, 3.0, 4.5, -1.2 eV
Hopping reference length, decay: 0.190, 0.060 nm
Core charges Al,N: 3, 5 e
Control core charges: 2, 6 e
Smallest branch factor, odd cores: 1 e
Smallest branch factor, even cores: 2 e
Single-charge quantum: 191.28 uC/cm2
Double-charge quantum: 382.55 uC/cm2
Al-image shift modulo 2e: 1.00000 e/cell area
Slab formal polarization: -2.26336 e/cell area
Slab minus Berry, modulo 2e: 0.000094 e/cell area
Slab change, Al image: 3.00000 e/cell area
Slab change, N image: -3.00000 e/cell area
Transported Al charge: 3.00000 e
Transported N charge: -3.00000 e
Electrons carried with Al: 0.00000 electrons
Electrons carried with N: 8.00000 electrons
Control cation, anion charge: 2.00000, -2.00000 e
Minimum transport gap: 4.088 eV
Guaranteed gap bound: 4.000 eV
Zincblende rotation, odd cores: [ 0  0 -5] lattice units of e
Zincblende rotation, even cores: [ 0  0 -6] lattice units of e
Switching change: -1.46954 e/cell area
Switching change: -281.09 uC/cm2
Change up to planar midpoint: -140.54 uC/cm2
Switching mesh shift: -0.1333 uC/cm2
Unlabelled endpoint candidates: [-472.36 -281.09  -89.81  101.46] uC/cm2
Labelled-ion candidates: [-663.64 -281.09  101.46] uC/cm2
Minimum switching gap: 4.963 eV
Like-atom hopping, switching shift: -0.33 uC/cm2
Gap with like-atom hopping: 2.795 eV
Assumed s-p dipole length: 0.030 nm
s-p dipole shift of one polar state: -0.46 uC/cm2
Rough switching field: 5.0 MV/cm
Rough relative permittivity: 10.0 (dimensionless)
Dielectric polarization: 3.98 uC/cm2
Rough linear expansion: 5.0e-06 1/K
Temperature rise: 100 K
Thermal change of single quantum: -0.191 uC/cm2
Rough tunnelling mass: 0.30 electron masses
Interband tunnelling exponent: 48.7 (dimensionless)
every check passed
```
